# Energy mobility versus particle mobility for Maxwellian electrons: a numerical check

```python
"""Energy mobility / particle mobility for Maxwellian electrons in a weak field.

Result under test: collision frequency nu ~ v**s gives the ratio (5 - s)/3,
hence 5/3 for constant nu and 4/3 for constant mean free path (nu = v/lambda).
Definitions: particle flux = -mu n E, energy flux = -mu_e n <energy> E.
f0 is the isotropic part of the distribution, v the speed, T the electron
temperature in energy units. Atomic units inside; engineering units in print.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, gammaincc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
TIME_S = const.physical_constants["atomic unit of time"][0]
MOBILITY_UNIT = BOHR_CM**2 / (TIME_S * HARTREE_EV)   # cm2/(V s)
HELIUM_MASS = const.physical_constants[
    "alpha particle-electron mass ratio"][0] + 2
NODES, WEIGHTS = np.polynomial.legendre.leggauss(500)


def speed_grid(v_max):
    return 0.5 * v_max * (NODES + 1), 0.5 * v_max * WEIGHTS


def average(quantity, f0, v_max):
    v, w = speed_grid(v_max)
    weight = w * v**2 * f0(v)
    return np.sum(weight * quantity(v)) / np.sum(weight)


def mobilities(f0, rate, v_max, angular=4 * np.pi / 3):
    """Particle and energy mobility from the flux integrals.
    The slope of f0 is taken by a complex step; 'angular' is the integral
    of cos(theta) times the angular response over all directions."""
    v, w = speed_grid(v_max)
    step = 1e-30
    slope = np.imag(f0(v + 1j * step)) / step
    response = slope / rate(v)
    density = 4 * np.pi * np.sum(w * v**2 * f0(v))
    energy_density = 4 * np.pi * np.sum(w * v**4 / 2 * f0(v))
    particle_flux = angular * np.sum(w * v**3 * response)
    energy_flux = angular * np.sum(w * v**5 / 2 * response)
    return -particle_flux / density, -energy_flux / energy_density


def ratio(f0, rate, v_max):
    particle, energy = mobilities(f0, rate, v_max)
    return energy / particle


# Example inputs: rough values for an inductive helium processing plasma
pressure_torr, gas_K, T_eV = 0.5, 400.0, 3.0
density_cm3, field_V_cm, sigma_A2 = 3e11, 1.0, 6.0
threshold_eV, fall_eV, chamber_cm, rf_MHz = 20.0, 12.0, 5.0, 13.56

T = T_eV / HARTREE_EV
v_T = np.sqrt(2 * T)
v_end = 9 * v_T
gas_cm3 = pressure_torr * const.torr / (const.k * gas_K) * 1e-6
path_cm = 1 / (gas_cm3 * sigma_A2 * 1e-16)
path = path_cm / BOHR_CM
field = field_V_cm * BOHR_CM / HARTREE_EV


def maxwell(v):
    return np.exp(-v**2 / (2 * T))


def path_rate(v):
    return v / path


# Angular scattering problem on a grid of directions, forward-peaked kernel
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(10)
azimuth = 2 * np.pi * np.arange(20) / 20
cosine = np.repeat(cos_nodes, 20)
phi = np.tile(azimuth, 10)
solid = np.repeat(cos_weights, 20) * 2 * np.pi / 20
sine = np.sqrt(1 - cosine**2)
direction = np.array([sine * np.cos(phi), sine * np.sin(phi), cosine])
peaking = 0.3


def kernel(c):
    return (1 - peaking**2) / (
        4 * np.pi * (1 + peaking**2 - 2 * peaking * c)**1.5)


scatter = kernel(direction.T @ direction) * solid - np.eye(200)
solution = np.linalg.lstsq(scatter, -cosine, rcond=1e-10)[0]
assert np.max(np.abs(scatter @ solution + cosine)) < 1e-7
angular_solved = np.sum(solid * cosine * solution)
momentum_fraction = quad(
    lambda c: 2 * np.pi * (1 - c) * kernel(c), -1, 1)[0]

# Kinetic solution against the closed formulas, several power laws
solved_ratios = {}
for s in (0.0, 0.5, 1.0, 2.0, 3.0):
    nu0 = 0.7

    def total_rate(v, s=s):
        return nu0 * (v / v_T)**s / momentum_fraction

    mu_s, mu_e_s = mobilities(maxwell, total_rate, v_end, angular_solved)
    assert abs(mu_s * nu0 * gamma(2.5) / gamma((5 - s) / 2) - 1) < 1e-6
    assert abs(mu_e_s / mu_s - (5 - s) / 3) < 1e-6
    solved_ratios[s] = mu_e_s / mu_s

# Constant mean free path in the example
mu, mu_e = mobilities(maxwell, path_rate, v_end)
assert abs(mu / (2 * path / 3 * np.sqrt(2 / (np.pi * T))) - 1) < 1e-8
mean_speed = average(lambda v: v, maxwell, v_end)
assert abs(mu / (path * mean_speed / (3 * T)) - 1) < 1e-8
mean_energy = average(lambda v: v**2 / 2, maxwell, v_end)
assert abs(mean_energy / (1.5 * T) - 1) < 1e-8
carried = mu_e * mean_energy / mu
assert abs(carried / (2 * T) - 1) < 1e-8

# Constant frequency chosen to give the same particle mobility
same_nu = 1 / mu
mu_c, mu_e_c = mobilities(
    maxwell, lambda v: same_nu + 0 * v, v_end)
assert abs(mu_c / mu - 1) < 1e-8
carried_c = mu_e_c * mean_energy / mu_c
assert abs(carried_c / (2.5 * T) - 1) < 1e-8

# Elastic energy loss: isotropic collision with an atom initially at rest
def lost_fraction(c):
    final_z = (1 + HELIUM_MASS * c) / (1 + HELIUM_MASS)
    final_x = HELIUM_MASS * np.sqrt(1 - c**2) / (1 + HELIUM_MASS)
    return 1 - final_z**2 - final_x**2


loss = quad(lambda c: 0.5 * lost_fraction(c), -1, 1)[0]
assert abs(loss * HELIUM_MASS / 2 - 1) < 1e-3   # corrections of order 1/M

# Distribution without electron-electron or inelastic collisions
def elastic_f0(v):
    return np.exp(-3 * v**4 / (4 * HELIUM_MASS * (path * field)**2))


elastic_end = np.sqrt(14 * field * path * np.sqrt(HELIUM_MASS / 3))
mu_el, mu_e_el = mobilities(elastic_f0, path_rate, elastic_end)
heating = mu_el * field**2
cooling = loss * average(
    lambda v: path_rate(v) * v**2 / 2, elastic_f0, elastic_end)
assert abs(heating / cooling - 1) < 1e-3        # same 1/M corrections
elastic_ratio = mu_e_el / mu_el
closed_elastic = 2 * gamma(0.75) / (np.sqrt(np.pi) * gamma(1.25))
assert abs(elastic_ratio - closed_elastic) < 1e-7
elastic_constant_nu = ratio(
    elastic_f0, lambda v: same_nu + 0 * v, elastic_end)
assert abs(elastic_constant_nu - 5 / 3) < 1e-7
assert 4 / 3 < elastic_ratio < 5 / 3
elastic_mean = average(lambda v: v**2 / 2, elastic_f0, elastic_end)

# Electron-electron rate: small-angle Coulomb estimate, fixed scatterers
n_e = density_cm3 * BOHR_CM**3
debye = np.sqrt(T / (4 * np.pi * n_e))
b_right_angle = 1 / (3 * T)
coulomb_log = np.log(debye / b_right_angle)


def coulomb_integrand(log_b):
    b = np.exp(log_b) * b_right_angle
    deflection = 2 * np.arctan(b_right_angle / b)
    return 2 * np.pi * b**2 * 2 * np.sin(deflection / 2)**2


coulomb_sigma = quad(coulomb_integrand, -15, coulomb_log, limit=200)[0]
assert abs(coulomb_sigma / (
    4 * np.pi * b_right_angle**2 * coulomb_log) - 1) < 1e-3
ee_rate = average(lambda v: 4 * np.pi * n_e * coulomb_log / v,
                  maxwell, v_end) / (3 * T)
ee_closed = 4 * np.sqrt(2 * np.pi) * n_e * coulomb_log / (3 * T**1.5)
assert abs(ee_rate / ee_closed - 1) < 1e-6
loss_rate = loss * average(
    lambda v: path_rate(v) * v**2 / 2, maxwell, v_end) / mean_energy

# Falling cross section and depleted tail
def falling_rate(v):
    energy = v**2 / 2 * HARTREE_EV
    return path_rate(v) / np.sqrt(1 + (energy / fall_eV)**2)


falling_ratio = ratio(maxwell, falling_rate, v_end)
v_threshold = np.sqrt(2 * threshold_eV / HARTREE_EV)


def depleted(v):
    return maxwell(v) - maxwell(v_threshold)


depleted_ratio = ratio(depleted, path_rate, v_threshold)
tail_fraction = gammaincc(1.5, threshold_eV / T_eV)

# Radio-frequency field: in-phase part of the response
omega = 2 * np.pi * rf_MHz * 1e6 * TIME_S
x = omega / same_nu
memory = quad(lambda t: np.exp(-t) * np.cos(x * t), 0, 40)[0]
assert abs(memory - 1 / (1 + x**2)) < 1e-8


def rf_rate(v):
    return (path_rate(v)**2 + omega**2) / path_rate(v)


mu_rf, mu_e_rf = mobilities(maxwell, rf_rate, v_end)

flux_eV = density_cm3 * mu * MOBILITY_UNIT * field_V_cm * carried * HARTREE_EV
flux_c_eV = flux_eV * carried_c / carried
townsend = field_V_cm / gas_cm3 / 1e-17

print("INPUTS (rough typical values, helium plasma)")
print(f"gas pressure                       {pressure_torr:.2f} Torr")
print(f"gas temperature                    {gas_K:.0f} K")
print(f"electron temperature               {T_eV:.2f} eV")
print(f"electron density                   {density_cm3:.2e} cm^-3")
print(f"field                              {field_V_cm:.2f} V/cm")
print(f"momentum-transfer cross section    {sigma_A2:.2f} angstrom^2")
print("RATIOS FROM THE SOLVED KINETIC PROBLEM (nu ~ v^s)")
for s, value in solved_ratios.items():
    print(f"s = {s:.1f}: energy/particle mobility   {value:.6f}")
print("EXAMPLE, CONSTANT MEAN FREE PATH")
print(f"gas density                        {gas_cm3:.4e} cm^-3")
print(f"reduced field E/N                  {townsend:.3f} Td")
print(f"mean free path                     {path_cm:.4f} cm")
print(f"mean speed                         "
      f"{mean_speed * BOHR_CM / TIME_S:.4e} cm/s")
print(f"particle mobility                  {mu * MOBILITY_UNIT:.4e} cm2/Vs")
print(f"energy mobility                    {mu_e * MOBILITY_UNIT:.4e} cm2/Vs")
print(f"mean electron energy               {mean_energy * HARTREE_EV:.3f} eV")
print(f"energy per drifting electron       {carried * HARTREE_EV:.3f} eV")
print(f"energy flux, magnitude             {flux_eV:.4e} eV/(cm2 s)")
print(f"same energy flux                   {flux_eV * const.e:.4f} W/cm2")
print("CONSTANT FREQUENCY WITH THE SAME PARTICLE MOBILITY")
print(f"collision frequency                {same_nu / TIME_S:.4e} s^-1")
print(f"energy mobility                    {mu_e_c * MOBILITY_UNIT:.4e} cm2/Vs")
print(f"energy per drifting electron       {carried_c * HARTREE_EV:.3f} eV")
print(f"energy flux, magnitude             {flux_c_eV * const.e:.4f} W/cm2")
print(f"excess over constant path          {100*(flux_c_eV/flux_eV-1):.2f} %")
print("NEGLECTED EFFECTS")
print(f"anisotropy |f1|/f0                 {field * path / T:.4f}")
print(f"cross-section fall energy          {fall_eV:.1f} eV")
print(f"ratio, falling cross section       {falling_ratio:.4f}")
print(f"excitation threshold, rough        {threshold_eV:.1f} eV")
print(f"Maxwellian fraction above it       {tail_fraction:.5f}")
print(f"ratio, depleted tail               {depleted_ratio:.4f}")
print(f"Coulomb logarithm                  {coulomb_log:.2f}")
print(f"electron-electron rate             {ee_rate / TIME_S:.3e} s^-1")
print(f"elastic energy-loss rate           {loss_rate / TIME_S:.3e} s^-1")
print(f"electron-electron / loss rate      {ee_rate / loss_rate:.2f}")
print(f"ratio, elastic-only distribution   {elastic_ratio:.4f}")
print(f"its mean energy                    {elastic_mean * HARTREE_EV:.3f} eV")
print(f"its ratio at constant frequency    {elastic_constant_nu:.4f}")
print(f"radio frequency                    {rf_MHz:.2f} MHz")
print(f"angular / collision frequency      {x:.4f}")
print(f"in-phase / steady mobility         {mu_rf / mu:.4f}")
print(f"ratio, in-phase mobilities         {mu_e_rf / mu_rf:.4f}")
print(f"gas / electron temperature         "
      f"{const.k * gas_K / const.e / T_eV:.4f}")
print(f"chamber length                     {chamber_cm:.1f} cm")
print(f"mean free path / chamber length    {path_cm / chamber_cm:.4f}")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical values, helium plasma)
gas pressure                       0.50 Torr
gas temperature                    400 K
electron temperature               3.00 eV
electron density                   3.00e+11 cm^-3
field                              1.00 V/cm
momentum-transfer cross section    6.00 angstrom^2
RATIOS FROM THE SOLVED KINETIC PROBLEM (nu ~ v^s)
s = 0.0: energy/particle mobility   1.666667
s = 0.5: energy/particle mobility   1.500000
s = 1.0: energy/particle mobility   1.333333
s = 2.0: energy/particle mobility   1.000000
s = 3.0: energy/particle mobility   0.666667
EXAMPLE, CONSTANT MEAN FREE PATH
gas density                        1.2071e+16 cm^-3
reduced field E/N                  8.285 Td
mean free path                     0.1381 cm
mean speed                         1.1592e+08 cm/s
particle mobility                  1.7784e+06 cm2/Vs
energy mobility                    2.3711e+06 cm2/Vs
mean electron energy               4.500 eV
energy per drifting electron       6.000 eV
energy flux, magnitude             3.2010e+18 eV/(cm2 s)
same energy flux                   0.5129 W/cm2
CONSTANT FREQUENCY WITH THE SAME PARTICLE MOBILITY
collision frequency                9.8902e+08 s^-1
energy mobility                    2.9639e+06 cm2/Vs
energy per drifting electron       7.500 eV
energy flux, magnitude             0.6411 W/cm2
excess over constant path          25.00 %
NEGLECTED EFFECTS
anisotropy |f1|/f0                 0.0460
cross-section fall energy          12.0 eV
ratio, falling cross section       1.4900
excitation threshold, rough        20.0 eV
Maxwellian fraction above it       0.00397
ratio, depleted tail               1.3561
Coulomb logarithm                  11.90
electron-electron rate             1.996e+06 s^-1
elastic energy-loss rate           3.067e+05 s^-1
electron-electron / loss rate      6.51
ratio, elastic-only distribution   1.5255
its mean energy                    5.037 eV
its ratio at constant frequency    1.6667
radio frequency                    13.56 MHz
angular / collision frequency      0.0861
in-phase / steady mobility         0.9875
ratio, in-phase mobilities         1.3414
gas / electron temperature         0.0115
chamber length                     5.0 cm
mean free path / chamber length    0.0276
every check passed
```
